\section*{Rejection-Free Simulation of Lattice Adsorption with Steric Exclusion}

\section{The surface that refuses most arrivals}

During the precursor pulse of an atomic layer deposition cycle, molecules strike the surface at a steady rate. At first many impacts can lead to attachment. Each attached molecule carries ligands that cover neighbouring reactive sites, and near saturation nearly every arrival finds its site blocked. A simulation that imitates the arrivals one by one spends most of its effort on impacts that change nothing. Can the blocked impacts be left out without altering the kinetics, including the fluctuations?

The model has $N$ lattice sites. Each receives adsorption attempts as an independent Poisson process of rate $k$. Around every site lies an exclusion shell, taken to be symmetric: if $q$ is in the shell of $s$, then $s$ is in the shell of $q$. A site is \emph{open} if it and all sites in its shell are empty. An attempt at an open site succeeds; any other is rejected. Adsorbed molecules neither move nor leave. Let $M$ be the number of open sites, $\theta$ the number of molecules per lattice site, $\theta_J$ its value when $M=0$ (the jammed state), and $\tau=kt$.

\section{Two samplers with one law}

The \emph{naive} sampler waits an exponential time of mean $1/(kN)$, picks one of the $N$ sites uniformly, and tests whether it is open. The \emph{open-list} sampler waits an exponential time of mean $1/(kM)$ and picks uniformly among the $M$ open sites. The claim is that both produce the same joint probability law for the sequence of configurations and the times at which they change. Individual runs fed with the same random numbers need not coincide.

Between two adsorptions the configuration is frozen, so each naive trial succeeds with the same probability $p=M/N$. Let $G$ be the number of trials up to and including the first success, and $s$ the site filled. For any open $s$, the first $n-1$ trials must fail and the $n$th must pick $s$:
\begin{equation}
\Pr(G=n,\,s)=(1-p)^{n-1}\frac1N
=\left[(1-p)^{n-1}p\right]\frac1M ,
\end{equation}
because $1/N=p/M$. The product form shows that $s$ is uniform over the open sites and independent of $G$. The trial intervals are drawn independently of the sites, so $s$ is also independent of the total waiting time.

The sum of $n$ exponential intervals of rate $kN$ has the gamma density $kN(kNt)^{n-1}e^{-kNt}/(n-1)!$. Averaging over $G$ gives the density of the wait,
\begin{align}
w(t)&=\sum_{n=1}^{\infty}p(1-p)^{n-1}\,
kN\frac{(kNt)^{n-1}}{(n-1)!}e^{-kNt}\nonumber\\
&=pkN\,e^{-kNt}\sum_{j=0}^{\infty}\frac{[(1-p)kNt]^j}{j!}\nonumber\\
&=pkN\,e^{-kNt+(1-p)kNt}=kM\,e^{-kMt}.
\label{eq:wait}
\end{align}
This is the open-list wait. After the event, the future depends on the past through the new configuration alone, so the argument applies again with the new $M$. Induction over events proves the claim. Summed numerically for $N=50$, $M=10$, the first line of \eqref{eq:wait} agrees with the last to a relative error of $2\times10^{-16}$.

\section{Keeping the list current}

Searching the lattice for open sites after each event would cost a time proportional to $N$. Two arrays avoid this: $A[0],\dots,A[M-1]$ holds the open sites in any order, and $B[q]$ holds the position of site $q$ in $A$, or $-1$ if $q$ is not open. One event consists of the following steps.
\begin{enumerate}
\item If $M=0$, stop. Otherwise draw $u$ uniformly from $[0,1)$ and advance the time by $-\ln(1-u)/(kM)$. The argument of the logarithm is never zero.
\item Draw an index uniformly from $0,\dots,M-1$ and fill the site $s$ stored there.
\item For $s$ and each $q$ in its shell with $B[q]\ge0$, delete the entry: move the last entry of $A$ into position $B[q]$, correct the moved site's $B$, shorten $A$ by one, and set $B[q]=-1$. If $q$ is itself the last entry, nothing is moved.
\end{enumerate}
By symmetry of the shell, the sites that lose their open status are $s$ and the open members of its shell, so step 3 deletes what must go and nothing else. Its cost depends on the shell size, not on $N$. Moving entries disturbs their order, which does not matter because the next draw is uniform.

The draw in step 1 follows from $\Pr(\text{wait}>t)=\Pr(1-u<e^{-kMt})=e^{-kMt}$. To record the coverage at a prescribed time $t$, count the events with times not later than $t$. The configuration before an event holds until that event's time.

\section{What an incorrect clock costs}

\subsection{Fixed ticks in the naive sampler}

Suppose each naive trial advances the time by the fixed amount $1/(kN)$. With $q=1-p$, differentiating the geometric series gives
\begin{align}
\langle G\rangle&=p\sum_n nq^{n-1}=\frac{p}{(1-q)^2}=\frac1p,\\
\langle G(G-1)\rangle&=pq\sum_n n(n-1)q^{n-2}
=\frac{2pq}{(1-q)^3}=\frac{2q}{p^2}.
\end{align}
The variance of $G$ is therefore $2q/p^2+1/p-1/p^2=q/p^2$, since $2q+p-1=q$. Dividing by $kN$ for the mean and $(kN)^2$ for the variance, and using $pN=M$,
\begin{equation}
\langle t\rangle=\frac1{kM},\qquad
\operatorname{Var}t=\frac{1-M/N}{(kM)^2}.
\end{equation}
The mean is right, but the variance falls short of the exponential value $1/(kM)^2$ by the fraction $M/N$. On an empty lattice the wait does not fluctuate at all; near jamming the defect disappears.

For coverage on a large lattice the error is small and can be estimated. With the exponential clock, the number of trials $n$ up to time $t$ is Poisson with mean and variance $N\tau$. Let $f(n/N)$ be the mean coverage after $n$ trials, assumed smooth. Expansion about $n/N=\tau$ gives
\begin{equation}
\langle f\rangle\simeq f(\tau)+\frac{\tau}{2N}f''(\tau),\qquad
\operatorname{Var}f\simeq\frac{\tau}{N}[f'(\tau)]^2 .
\end{equation}
Fixed ticks omit both the $1/N$ shift of the mean and this contribution to the variance of the coverage. The associated standard deviation scales as $N^{-1/2}$, like the coverage noise itself, so a larger lattice does not repair the relative error in the fluctuations.

\subsection{Mean waits in the open-list sampler}

Replacing each open-list wait by its mean $1/(kM)$ is worse: it removes the whole variance $1/(kM)^2$. The damage shows in the full configuration law of a small lattice. Let $T$ be the matrix whose element $T_{ij}$ is the probability that one naive trial turns configuration $j$ into $i$, rejected trials contributing to the diagonal. Since the trial count is Poisson,
\begin{equation}
\mathbf P(t)=\sum_{n=0}^{\infty}e^{-kNt}\frac{(kNt)^n}{n!}\,
T^n\,\mathbf P(0).
\label{eq:poisson}
\end{equation}
A $4\times4$ periodic square lattice with nearest-neighbour exclusion has 743 allowed configurations, and \eqref{eq:poisson} can be summed directly. Histograms from 20\,000 open-list runs were compared with it by $\chi^2$, pooling configurations with expected counts below five. At $\tau=0.3$, 1.0 and 3.0 the values of $\chi^2$ per degree of freedom are 1.03, 0.99 and 1.03. Their expected scatter about one is $\sqrt{2/\nu}$, or 0.05, 0.06 and 0.11 for $\nu=669$, 526 and 178 degrees of freedom. With mean waits the same quantity becomes 44, 48 and 25. The comparison covers molecular arrangements as well as coverage, and it detects the wrong clock.

\section{A solvable case: the chain}

An infinite chain with nearest-neighbour exclusion gives an analytic standard. Let $E_n$ be the probability that $n$ given consecutive sites are empty. For $n\ge2$, such a string is destroyed by adsorption on one of its sites. Each of the $n-2$ interior sites has both neighbours inside the string and is therefore open. Each of the two end sites is open only if the next site outside is empty too, which makes a string of $n+1$. Hence
\begin{equation}
\frac{dE_n}{d\tau}=-(n-2)E_n-2E_{n+1},\qquad E_n(0)=1 .
\end{equation}
Try $E_n=e^{-(n-2)\tau}\phi(\tau)$. Substitution gives
\begin{equation}
e^{-(n-2)\tau}\left[\phi'-(n-2)\phi\right]
=-(n-2)e^{-(n-2)\tau}\phi-2e^{-(n-1)\tau}\phi .
\end{equation}
The terms in $n-2$ cancel, leaving one equation for all $n$:
\begin{equation}
\phi'=-2e^{-\tau}\phi,\qquad
\phi=\exp[-2(1-e^{-\tau})].
\end{equation}
The hierarchy fixes every time derivative at $\tau=0$, so this is its unique analytic solution. A site is open when it and its two neighbours are empty, so the open fraction is $E_3=e^{-\tau}\phi=-\phi'/2$. Since $d\theta/d\tau=E_3$,
\begin{equation}
\theta(\tau)=\frac{1-\phi(\tau)}2,\qquad
\theta_J=\frac{1-e^{-2}}2=0.4323 .
\end{equation}
At $\tau=1$ the formulas give $\theta=0.3588$ and an open fraction of 0.1039. Three open-list runs on 100\,000 sites give 0.3582 and 0.1045, and reproduce the jammed coverage within the sampling error of about $2.5\times10^{-4}$.

\section{The approach to jamming}

Write $\phi=e^{-2}\exp(2e^{-\tau})$. Late in the chain's evolution,
\begin{equation}
\theta_J-\theta=\frac{e^{-2}}2\left[\exp(2e^{-\tau})-1\right]
\simeq e^{-2}e^{-\tau}.
\end{equation}
The decay rate is $k$, the attempt rate of one site. The reason carries over to the square lattice. A group of neighbouring open sites is hit at a rate of at least $2k$ and soon breaks up, while an isolated open site waits for its own attempt. When isolated sites dominate, each will take one molecule, and
\begin{equation}
\theta_J-\theta\simeq\frac{\langle M\rangle}{N}\simeq Ce^{-\tau}.
\label{eq:late}
\end{equation}
For the chain $C=e^{-2}$. For the square lattice with four excluded neighbours, simulation gives $C=0.175\pm0.006$ and a decay rate of $(1.00\pm0.02)\,k$ between $\tau=3$ and 5; the errors reflect the small number of late events in $8\times10^5$ sites.

Compare the Langmuir law with the same initial rate and the same saturation value, $d\theta/d\tau=1-\theta/\theta_J$. Its solution, $\theta=\theta_J(1-e^{-\tau/\theta_J})$, decays at the rate $k/\theta_J=2.75\,k$. It treats free capacity as if it were all accessible at the initial rate per unit of capacity. In the exclusion model, part of the early rate comes from several open sites competing for the same place.

Equation \eqref{eq:late} also gives the time $t_J$ of the last adsorption. Choose a late time $\tau_0$ at which $m=NCe^{-\tau_0}$ isolated open sites remain, with $m$ still large. Each event now lowers $M$ by one, so the mean remaining time is
\begin{equation}
\sum_{j=1}^{m}\frac1j\simeq\ln m+\gamma
=\ln(NC)-\tau_0+\gamma ,
\end{equation}
where $\gamma\simeq0.577$ is Euler's constant. Adding $\tau_0$ gives
\begin{equation}
k\langle t_J\rangle\simeq\ln(NC)+\gamma .
\label{eq:jam}
\end{equation}
The variance of the remaining time is $\sum_j j^{-2}\simeq\pi^2/6$ in units of $1/k^2$, a standard deviation of about $1.28/k$ that does not shrink as $N$ grows. The mean-wait clock would remove most of this scatter. What remains comes from the random history of $M$. For a chain of 1000 sites, \eqref{eq:jam} gives 5.48 and the average of 400 runs is 5.46. For a $20\times20$ lattice the values are 4.82 and 4.80.

\section{Cost and sampling error}

At fixed $M$ the naive sampler needs on average $1/p=N/M$ trials per adsorption. Since $N/M=kN\times1/(kM)$, the sum over a run is $kN$ times the expected jamming time:
\begin{equation}
\left\langle\sum_{\rm events}\frac NM\right\rangle
=kN\langle t_J\rangle\simeq N[\ln(NC)+\gamma].
\end{equation}
On the $20\times20$ lattice the sum averages 1927, against 1919 trials counted in separate naive runs. On a $200\times200$ lattice, about 14\,550 open-list events replace an expected $3.77\times10^5$ naive trials (means of twenty runs, the latter with a standard error of a few hundred), a ratio of 26. This is not a ratio of computing times, because an open-list event must update several entries. If the run stops early, when most sites are still open, the simpler naive method may be the faster one.

The two methods agree in coverage on the square lattice. Twenty open-list runs on $200\times200$ sites and twenty naive runs on $100\times100$ give 0.2902 and 0.2906 at $\tau=1$, with a standard error of 0.0005 on the difference. At $\tau=2$ both give 0.339.

The open-list method reduces the number of steps per run; it does not reduce the variance of a run, since the laws are identical. For $R$ independent runs on lattices much wider than the correlation length, the standard error of the mean coverage is
\begin{equation}
\delta\theta=\frac{\sigma}{\sqrt{NR}},
\end{equation}
with $\sigma^2$ a constant at given $\tau$. The result $\theta_J=0.3638\pm0.0003$ comes from $NR=8\times10^5$. The unrounded standard error, $2.6\times10^{-4}$, implies $\sigma^2\simeq0.05$, but a variance estimated from twenty runs is uncertain by about a third; larger samples give $\sigma^2\simeq0.055$ and $\theta_J\simeq0.3641$. A standard error of $10^{-4}$ would need about $5.5\times10^6$ sites in total.

Saturation times are more sensitive than coverages. Near 99\% of saturation the slope $d\theta/d\tau$ is about $0.01\theta_J=0.0036$. An error $\delta\theta$ in the position of the curve relative to the chosen level therefore shifts the time by $\delta\tau\simeq\delta\theta/0.0036$. Taking the curve and $\theta_J$ from the same runs cancels much of this error, because both share the fluctuations of the final coverage.

\section{Example: a trimethylaluminium pulse}

Take trimethylaluminium on hydroxylated alumina at $T=473$~K, with rough typical values: pressure $P=0.05$~Torr, sticking probability $s_0=0.005$ on an open site, site spacing $a=0.33$~nm and pulse length 100~ms. The surface is modelled as a square lattice with four excluded neighbours.

For a thermal gas of number density $n=P/(k_BT)$ and molecular mass $m$, the flux onto a flat wall is
\begin{align}
F&=n\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,
e^{-mv^2/(2k_BT)}dv\nonumber\\
&=n\sqrt{\frac{m}{2\pi k_BT}}\,\frac{k_BT}{m}
=\frac{P}{\sqrt{2\pi mk_BT}} .
\end{align}
The molar mass 72.09~g/mol gives $F=9.51\times10^4$~nm$^{-2}$s$^{-1}$. The attempt rate per site is
\begin{equation}
k=s_0Fa^2=0.005\times(9.51\times10^4)\times(0.33)^2\ {\rm s^{-1}}
=51.8\ {\rm s^{-1}} .
\end{equation}
There are $1/a^2=9.18$ sites per nm$^2$, so saturation leaves $0.3638\times9.18=3.34$ aluminium atoms per nm$^2$. A film of density 3.0~g/cm$^3$ contains 35.4 aluminium atoms per nm$^3$. The growth per cycle is $3.34/35.4=0.094$~nm, if every cycle restores the same surface.

Setting the right side of \eqref{eq:late} to $0.01\theta_J$ gives
\begin{equation}
\tau_{99}=\ln\frac{0.175}{0.01\times0.3638}=3.87,\qquad
t_{99}=\frac{3.87}{51.8\ {\rm s^{-1}}}=75\ {\rm ms}.
\end{equation}
The Langmuir law gives $\theta_J\ln100=1.68$, or 32~ms. A pulse sized by it would be too short by more than a factor of two in this model. The 100~ms pulse reaches $\tau=5.18$ and 99.7\% of saturation.

\subsection{A pressure that falls during the pulse}

If the attempt rate varies in time but is common to all sites, the order of adsorption keeps its law and the clock alone changes: $d\tau=k(t)\,dt$. Consider a closed, well-mixed gap of height 10~mm at fixed temperature, with one adsorbing wall and no fresh supply. Good mixing is assured when $s_0\bar vh/(4D)\ll1$, with $h$ the gap height, $\bar v$ the mean molecular speed and $D$ the gas diffusivity. A hard-sphere estimate, with diameters of 0.5 to 0.6~nm for the precursor and 0.37~nm for nitrogen, gives about 0.03 for the pure precursor, but 0.3 to 0.4 with 1~Torr of nitrogen carrier gas and more than one at 5~Torr. Including diffusion across the gap lengthens the $t_{99}$ found below by about 1\% at 1~Torr and 4 to 5\% at 5~Torr, so for $t_{99}$ the criterion is stricter than needed. The gap initially holds $Ph/(k_BT)=10.2$ precursor molecules per nm$^2$ of wall. Conservation of molecules gives
\begin{equation}
k(t)=k_0(1-g\theta),\qquad g=\frac{9.18}{10.2}=0.90,
\end{equation}
and, neglecting fluctuations of $\theta$ on a large lattice,
\begin{equation}
k_0t_{99}=\int_0^{\tau_{99}}\frac{d\tau}{1-g\theta(\tau)}=5.37 .
\end{equation}
The precursor pressure falls by 33\% at saturation, and $t_{99}$ rises from 75 to about 104~ms, so the pulse no longer has a margin. The 99\% level can be reached only if $0.99\,g\theta_J<1$, here for gaps above about 3.2~mm. A second adsorbing wall doubles $g$ and raises $t_{99}$ to about 176~ms. Ten direct simulations, with the rate updated after every event, give $k_0t_{99}=5.18$. The level $0.99\theta_J$ comes from the earlier twenty runs, so the fluctuations of the final coverage do not cancel here. With $\sigma^2\simeq0.055$, ten runs for the curve and twenty for the level give a combined coverage error of $\sqrt{0.055/(4\times10^5)+0.055/(8\times10^5)}\simeq4.5\times10^{-4}$. The slope with respect to $k_0t$ is $0.0036\,(1-g\theta_J)\simeq0.0024$, so the standard error of this comparison is about 0.2. The two values are compatible, but the check resolves no finer than that; the shift from 3.87 is well outside it.

\subsection{How far the model can be trusted}

Growth of roughly 0.1~nm per cycle is typical of this process, and the model value lies close to it. That is no proof of the model, since the result depends directly on the chosen spacing and exclusion shell. Real alumina films are amorphous, their hydroxyl groups do not form a square lattice, and a precursor molecule can react with more than one of them. The same numbers show how much such assumptions matter.

Extending the shell to all eight surrounding sites lowers $\theta_J$ to 0.187 and the growth per cycle to about 0.048~nm, a loss of nearly half. Removing 10\% of the sites at random, with the original shell, lowers $\theta_J$, counted per original lattice site, by about 5\% (six runs give 4.6\%, with a sampling error near 0.2 percentage points). The range of exclusion is thus the more critical of these two choices. It also sets the saturation time. If the spacing is readjusted to keep the growth per cycle at 0.094~nm, then $a^2\propto\theta_J$ and $t_{99}\propto\tau_{99}/\theta_J$. This ratio is 10.6 for four excluded sites, about 15 for eight and about 35 for the 28 sites within three spacings, corresponding to roughly 75, 107 and 250~ms. Agreement in the growth per cycle therefore does not fix the pulse length.

Hopping acts in the opposite direction. Desorption lowers the coverage reached in a pulse as short as this one, but it can raise it when adsorption attempts are much faster than desorption. With desorption rate $k_d$, the case $k/k_d=50$ and $kt_p\simeq50$ (one desorption per molecule per pulse) lets readsorption carry the coverage to about 0.38, beyond $\theta_J$. With $k/k_d\simeq5$ the same $kt_p$ gives about 0.37, and with $k/k_d=2.5$ the coverage levels off near 0.31. With prefactor $k_BT/h=9.9\times10^{12}$~s$^{-1}$ ($h$ is here Planck's constant), one hop attempt or desorption per molecule is expected during the pulse $t_p$ when
\begin{equation}
E=k_BT\ln\left(\frac{k_BT}{h}t_p\right)=1.13\ {\rm eV}.
\end{equation}
The irreversible model requires barriers well above this value. Nearest-neighbour hops can make room for further molecules and so raise the coverage, although hops into excluded sites are blocked. Desorption at this barrier lowers the coverage at the end of the pulse to about 0.33. At a ten times lower desorption rate (1.22~eV) the loss is below about 1\%. Fast hopping can compact the layer beyond $\theta_J$. Dividing the lattice into adjacent pairs, each holding at most one molecule, shows that $\theta\le1/2$ for the four-neighbour shell. This bound is 37\% above the jammed coverage and corresponds to 0.130~nm per cycle.

As long as it is the same on every open site, the sticking probability affects the times but not $\theta_J$. If it is three times larger or smaller next to a diagonal adsorbate, $\theta_J$ moves to about 0.38 or 0.35. At fixed precursor pressure at the surface, $t_{99}$ varies as $1/s_0$. This fails once gas transport limits the supply: in the 10~mm gap, raising $s_0$ tenfold increases $s_0t_{99}$ by about 8\% with 1~Torr of nitrogen and 40\% with 5~Torr. The statistical error of $\theta_J$, about 0.1\%, is therefore negligible beside the uncertainty of the physical model. Further runs would sharpen the answer to the lattice problem without making the predicted film thickness more reliable. The numerical output that follows lists the main values used here.

\section*{Computed results}
\begin{verbatim}
Wait density, largest relative error: 2.2e-16
Fixed-tick clock at M/N = 0.20: mean x kM = 1.0000, variance x (kM)^2 = 0.8000
4x4 torus: allowed configurations = 743, runs = 20000
  kt = 0.3: chi2/dof exponential wait = 1.032, mean wait = 43.78 (dof 669)
  kt = 1.0: chi2/dof exponential wait = 0.994, mean wait = 48.08 (dof 526)
  kt = 3.0: chi2/dof exponential wait = 1.027, mean wait = 25.20 (dof 178)
Chain: kt, theta simulated / exact, open fraction simulated / exact
  0.5  0.2720 / 0.2724  0.2766 / 0.2761
  1.0  0.3582 / 0.3588  0.1045 / 0.1039
  2.0  0.4110 / 0.4113  0.0243 / 0.0240
  60.0  0.4323 / 0.4323  0.0000 / 0.0000
Chain of 1000: mean k t_jam simulated = 5.46, formula = 5.48
Square lattice: kt, theta open list, theta naive, standard error of gap
  0.50  0.22316  0.22349  0.00052
  1.00  0.29016  0.29062  0.00049
  2.00  0.33917  0.33915  0.00049
  3.99  0.36058  0.36114  0.00060
theta_J = 0.36377 +- 0.00026 (20 runs, 200 x 200 sites)
Late decay rate / k = 1.003; Langmuir would give 2.749; amplitude C = 0.175
20 x 20: k t_jam simulated = 4.80, formula = 4.82
20 x 20: trials to last adsorption, sum N/M = 1927, naive count = 1919
200 x 200: events = 14551, expected naive trials = 377142, ratio = 25.9
Inputs: T = 473 K, P = 0.05 Torr, sticking = 0.005, spacing = 0.33 nm
Inputs: pulse = 100 ms, molar mass = 72.09 g/mol, film density = 3.0 g/cm3
Flux = 9.511e+04 /nm2/s, k = 51.79 /s, 1/k = 19.31 ms
Site density = 9.18 /nm2, saturated Al = 3.34 /nm2
Al in film = 35.4 /nm3, growth per cycle = 0.0943 nm
99% of saturation: kt = 3.87, t = 74.7 ms; Langmuir kt = 1.68, t = 32.3 ms
End of pulse: kt = 5.18, theta/theta_J = 0.9974
Eight-neighbour exclusion: theta_J = 0.1873, growth per cycle = 0.0485 nm
10% missing sites: theta_J = 0.3471, change = -4.6 %
Closed 10 mm gap: gas column = 10.21 /nm2, g = 0.900, final pressure drop = 32.7 %
  99% time with depletion: kt from clock = 5.37, direct = 5.18, t = 103.7 ms
Hop or desorption: prefactor kB T/h = 9.86e+12 /s, barrier for one event per pulse = 1.126 eV
Checkerboard bound 0.5: excess over theta_J = 37.5 %, growth per cycle = 0.1296 nm
\end{verbatim}
